**Polar film on a substrate: bound phonon polaritons and their short-wavelength limits**

The program solves the p-polarized dispersion of a film with permittivity \(\varepsilon(\omega)\) and thickness \(d\), between air and a substrate of permittivity \(\varepsilon_s\), at in-plane wavevector \(q\). The air-side branch tends to \(\varepsilon=-1\) when \(q\gg\omega/c\) and \(qd\gg1\); the substrate-side branch tends to \(\varepsilon=-\varepsilon_s\). A finite-element solution of the field equation at fixed frequency must return the wavevector of both branches within 0.1%; for \(q=10\) rad/µm it gives 10.00001 and 9.99999 rad/µm. Further assertions cover the thick-film quadratic, the thin-film limit, the leading corrections for supported and free-standing films, and the damped modes at real \(q\) and at real frequency. For rough silicon carbide parameters the air-side limit is 951.4 cm⁻¹, or 118.0 meV. In the local model without damping, the upper branch of a 100 nm film on silicon crosses this value at about 48 rad/µm and then approaches it from below. With rough inputs, a 1 nm oxide shifts the mode by about −3 cm⁻¹ at 60 rad/µm, and a second finite-element solution supports the formula used for that shift.

## Check in Python

```python
"""Surface phonon polaritons of a polar film between air and a substrate.

Result under test: the bound p-polarized modes obey
  tanh(K d) (K^2 + eps^2 Ka Ks/eps_s) + K eps (Ka + Ks/eps_s) = 0,
and the air-side branch tends to eps = -1 when q >> k0 and q d >> 1.
  eps      film permittivity, eps_s substrate permittivity
  q        in-plane wavevector (rad/um), d film thickness (um)
  k0       vacuum wavevector (rad/um) = 2 pi 1e-4 * frequency in cm^-1
  K,Ka,Ks  decay constants in film, air, substrate (1/um)
Frequencies are wavenumbers in cm^-1.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.sparse import diags
from scipy.sparse.linalg import splu

# Rough typical values for cubic silicon carbide on silicon
W_TO, W_LO, EPS_INF = 797.0, 973.0, 6.5
GAMMA = 5.0
EPS_SUB = 11.7
D_FILM = 0.100
Q_REF = 60.0
TO_K0 = 2 * np.pi * 1e-4


def permittivity(w, damping=0.0):
    x = w * w + 1j * damping * w if damping else w * w
    return EPS_INF * (W_LO**2 - x) / (W_TO**2 - x)


def frequency_at(eps):
    """Undamped frequency at which the film permittivity equals eps."""
    return np.sqrt((EPS_INF * W_LO**2 - eps * W_TO**2) / (EPS_INF - eps))


def mismatch(w, q, d, eps_s, damping=0.0):
    """Left side of the film dispersion relation."""
    eps = permittivity(w, damping)
    k0 = TO_K0 * w
    kf = np.sqrt(q * q - eps * k0**2)
    a = np.sqrt(q * q - k0**2)
    s = np.sqrt(q * q - eps_s * k0**2) / eps_s
    return np.tanh(kf * d) * (kf**2 + eps**2 * a * s) + kf * eps * (a + s)


def branches(q, d, eps_s):
    """Air-side (upper) and substrate-side (lower) mode frequencies."""
    middle = frequency_at(-np.sqrt(eps_s))
    args = (q, d, eps_s)
    upper = brentq(mismatch, middle, W_LO * (1 - 1e-9), args, xtol=1e-12)
    lower = brentq(mismatch, W_TO * (1 + 1e-9), middle, args, xtol=1e-12)
    return upper, lower


def secant(func, x0, x1):
    """Complex secant iteration."""
    f0, f1 = func(x0), func(x1)
    for _ in range(100):
        if f1 == f0 or abs(x1 - x0) < 1e-12 * abs(x1):
            break
        x0, x1 = x1, x1 - f1 * (x1 - x0) / (f1 - f0)
        f0, f1 = f1, func(x1)
    return x1


def fem_wavevector(w, layers, guess):
    """Solve (H'/eps)' - q^2 H/eps + k0^2 H = 0 for q by finite elements.

    layers: (thickness, permittivity, number of elements); H = 0 at the ends.
    Inverse iteration finds the eigenvalue q^2 nearest to 0.9 guess^2.
    """
    h = np.concatenate([np.full(n, t / n) for t, e, n in layers])
    inv = np.concatenate([np.full(n, 1 / e) for t, e, n in layers])

    def assemble(diagonal, off):
        return diags([off[1:-1], diagonal[:-1] + diagonal[1:], off[1:-1]],
                     [-1, 0, 1], format="csc")

    stiffness = assemble(inv / h, -inv / h)
    mass = assemble(h / 3, h / 6)
    weight = assemble(inv * h / 3, inv * h / 6)
    left = (TO_K0 * w)**2 * mass - stiffness
    shift = 0.9 * guess**2
    solver = splu((left - shift * weight).tocsc())
    x = np.random.default_rng(1).standard_normal(len(h) - 1)
    for _ in range(60):
        x /= np.linalg.norm(x)
        y = solver.solve(weight @ x)
        growth = x @ y
        x = y
    return np.sqrt(shift + 1 / growth)


# Short-wavelength frequency, and the same from the surface-charge field
w_so = frequency_at(-1.0)
strength = EPS_INF * (W_LO**2 - W_TO**2)
assert abs(w_so**2 - (W_TO**2 + strength / (EPS_INF + 1))) < 1e-6

# Dispersion relation against finite elements, both branches
q_fem = 10.0
fem_results = []
for w_mode in branches(q_fem, D_FILM, EPS_SUB):
    stack = [(1.5, EPS_SUB, 3000), (D_FILM, permittivity(w_mode), 400),
             (1.5, 1.0, 3000)]
    fem_results.append(fem_wavevector(w_mode, stack, q_fem))
    assert abs(fem_results[-1] / q_fem - 1) < 1e-3

# Thick film: closed quadratic for the air surface
q_thick = 3.0
k2 = (q_thick / TO_K0)**2
roots = np.roots([EPS_INF, -(EPS_INF * W_LO**2 + (EPS_INF + 1) * k2),
                  k2 * (EPS_INF * W_LO**2 + W_TO**2)])
w_quadratic = np.sqrt(min(roots.real))
assert abs(branches(q_thick, 5.0, EPS_SUB)[0] - w_quadratic) < 1e-5

# Approach to the limits on both sides of the supported film
w_up, w_low = branches(Q_REF, D_FILM, EPS_SUB)
contrast = (EPS_SUB + 1) / (EPS_SUB - 1)
decay = np.exp(-2 * Q_REF * D_FILM)
retard = (TO_K0 * w_up / Q_REF)**2
thickness_term = 2 * contrast * decay
offset = permittivity(w_up) + 1
assert abs(offset / (thickness_term - retard) - 1) < 0.01
retard_low = (TO_K0 * w_low / Q_REF)**2
expected_low = -EPS_SUB**2 * retard_low - 2 * EPS_SUB * contrast * decay
assert abs((permittivity(w_low) + EPS_SUB) / expected_low - 1) < 0.02

# Free-standing film: both branches tend to eps = -1
for w_mode, sign in zip(branches(Q_REF, D_FILM, 1.0), (1, -1)):
    expected = sign * 2 * np.exp(-Q_REF * D_FILM) - retard
    assert abs((permittivity(w_mode) + 1) / expected - 1) < 0.02

# Short against the light wavelength but long against thickness: not -1
q_thin, d_thin = 20.0, 0.001
w_thin = branches(q_thin, d_thin, EPS_SUB)[0]
eps_thin = permittivity(w_thin)
assert abs(eps_thin / (-EPS_SUB * q_thin * d_thin / (1 + EPS_SUB)) - 1) < 0.03

# Crossing of the limiting frequency, then approach from below
q_cross = brentq(lambda q: branches(q, D_FILM, EPS_SUB)[0] - w_so, 30, 80)
q_balance = brentq(lambda q: 2 * contrast * np.exp(-2 * q * D_FILM)
                   - (TO_K0 * w_so / q)**2, 30, 80)
assert abs(q_cross / q_balance - 1) < 0.02
w_1000 = branches(4.0, 1.0, EPS_SUB)[0]
w_100 = branches(4.0, D_FILM, EPS_SUB)[0]
assert w_1000 < w_so < w_100

# Damped mode at real q
w_damped = secant(lambda w: mismatch(w, Q_REF, D_FILM, EPS_SUB, GAMMA),
                  w_up - 0.4j * GAMMA, w_up - 0.45j * GAMMA)
w_damped_limit = np.sqrt(w_so**2 - GAMMA**2 / 4) - 0.5j * GAMMA
assert abs(w_damped - w_damped_limit) < 0.01

# Damped mode at real frequency: the wavevector stays finite
eps_c = permittivity(w_so, GAMMA)
ratio = (1 + eps_c) * (EPS_SUB + eps_c) / ((1 - eps_c) * (EPS_SUB - eps_c))
q_static = -np.log(ratio) / (2 * D_FILM)
q_real_w = secant(lambda q: mismatch(w_so, q, D_FILM, EPS_SUB, GAMMA),
                  q_static, 1.01 * q_static)
assert abs(q_real_w / q_static - 1) < 0.05

# Neglected effects at the reference wavevector (rough inputs)
T_OX, EPS_OX = 0.001, 3.0
th = np.tanh(Q_REF * T_OX)
eps_cover = EPS_OX * (1 + EPS_OX * th) / (EPS_OX + th)
w_oxide = frequency_at(-eps_cover)
q_oxide = fem_wavevector(w_oxide, [(0.25, EPS_SUB, 3000),
                                   (D_FILM, -eps_cover, 2000),
                                   (T_OX, EPS_OX, 40), (0.25, 1.0, 4000)],
                         Q_REF)
assert abs(q_oxide / Q_REF - 1) < 0.01
N_CM3, MASS = 1e17, 0.35
w_plasma = np.sqrt(N_CM3 * 1e6 * const.e**2 / (const.epsilon_0 * MASS
                   * const.m_e)) / (2 * np.pi * const.c * 100)
w_carrier = brentq(lambda w: permittivity(w) - (w_plasma / w)**2 + 1,
                   900, 972)
HEAT_K, SLOPE = 100.0, -0.02
GRUNEISEN, VOLUME = 1.0, 0.001
BAND, LATTICE_UM = 140.0, 0.436e-3
shift_band = -BAND * np.sin(Q_REF * LATTICE_UM / 4)**2

to_mev = const.h * const.c * 100 / const.e * 1000
print(f"Film TO, LO frequency: {W_TO:.0f}, {W_LO:.0f} cm^-1 (rough)")
print(f"eps_inf {EPS_INF}, static eps {permittivity(0.0):.2f}, "
      f"substrate eps {EPS_SUB}")
print(f"Film thickness {D_FILM*1e3:.0f} nm, damping {GAMMA:.1f} cm^-1")
print(f"Limit eps=-1: {w_so:.2f} cm^-1 = {w_so*to_mev:.2f} meV")
print(f"Limit eps=-eps_s: {frequency_at(-EPS_SUB):.2f} cm^-1")
print(f"k0 at eps=-1 frequency: {TO_K0*w_so:.4f} rad/um")
print(f"Substrate light line there: "
      f"{np.sqrt(EPS_SUB)*TO_K0*w_so:.3f} rad/um")
print("q(rad/um) wavelength(nm) qd  upper(cm^-1) eps  lower(cm^-1) eps")
for q in (3.0, 5.0, 10.0, 20.0, 40.0, 60.0, 100.0):
    u, l = branches(q, D_FILM, EPS_SUB)
    print(f"{q:5.0f} {2e3*np.pi/q:8.1f} {q*D_FILM:5.1f} {u:9.3f} "
          f"{permittivity(u):9.5f} {l:9.3f} {permittivity(l):9.3f}")
print(f"Finite-element q for q={q_fem:.0f}: upper {fem_results[0]:.5f}, "
      f"lower {fem_results[1]:.5f} rad/um")
print(f"Thick film, q={q_thick:.0f} rad/um: {w_quadratic:.3f} cm^-1")
print(f"At q={Q_REF:.0f} rad/um: eps+1 = {offset:.3e}")
print(f"  retardation term {-retard:.3e}, thickness term "
      f"{thickness_term:.3e}")
print(f"Upper branch crosses eps=-1 at q = {q_cross:.2f} rad/um")
print(f"  balance of the two terms gives {q_balance:.2f} rad/um")
print(f"q=4 rad/um: 1000 nm film {w_1000:.3f}, 100 nm film "
      f"{w_100:.3f} cm^-1")
print(f"1 nm film, local model only, q=20 rad/um: eps {eps_thin:.5f}, {w_thin:.3f} cm^-1")
print(f"Damped mode, q={Q_REF:.0f} rad/um: {w_damped.real:.3f} "
      f"{w_damped.imag:+.3f}i cm^-1")
print(f"eps at real limit frequency: {eps_c.real:.4f} {eps_c.imag:+.4f}i")
print(f"  film q there: |Re| {abs(q_real_w.real):.2f}, "
      f"|Im| {abs(q_real_w.imag):.2f} rad/um")
print(f"Neglected effects at q={Q_REF:.0f} rad/um, rough inputs:")
print(f"  oxide {T_OX*1e3:.0f} nm, eps {EPS_OX}: cover eps "
      f"{eps_cover:.4f}, shift {w_oxide-w_so:.2f} cm^-1")
print(f"  oxide finite-element check: q = {q_oxide:.3f} rad/um")
print(f"  carriers {N_CM3:.0e} cm^-3, mass {MASS} m_e: plasma "
      f"{w_plasma:.1f}, shift {w_carrier-w_so:+.2f} cm^-1")
print(f"  heating {HEAT_K:.0f} K at {SLOPE} cm^-1/K: "
      f"shift {HEAT_K*SLOPE:.1f} cm^-1")
print(f"  strain, volume change {VOLUME}, Grueneisen {GRUNEISEN}: "
      f"shift {-GRUNEISEN*VOLUME*w_so:.2f} cm^-1")
print(f"  bulk phonon band at in-plane q only, without leakage into phonons normal to the surface, band drop {BAND:.0f} cm^-1, lattice "
      f"{LATTICE_UM*1e3:.3f} nm: shift {shift_band:.4f} cm^-1")
print("success")
```

Output:

```
Film TO, LO frequency: 797, 973 cm^-1 (rough)
eps_inf 6.5, static eps 9.69, substrate eps 11.7
Film thickness 100 nm, damping 5.0 cm^-1
Limit eps=-1: 951.42 cm^-1 = 117.96 meV
Limit eps=-eps_s: 863.98 cm^-1
k0 at eps=-1 frequency: 0.5978 rad/um
Substrate light line there: 2.045 rad/um
q(rad/um) wavelength(nm) qd  upper(cm^-1) eps  lower(cm^-1) eps
    3   2094.4   0.3   966.267  -0.28437   817.472   -54.764
    5   1256.6   0.5   962.781  -0.44075   831.616   -29.417
   10    628.3   1.0   956.551  -0.73738   850.767   -16.355
   20    314.2   2.0   952.202  -0.95869   861.878   -12.314
   40    157.1   4.0   951.427  -0.99943   863.861   -11.735
   60    104.7   6.0   951.415  -1.00008   863.942   -11.711
  100     62.8  10.0   951.416  -1.00004   863.968   -11.704
Finite-element q for q=10: upper 10.00001, lower 9.99999 rad/um
Thick film, q=3 rad/um: 950.639 cm^-1
At q=60 rad/um: eps+1 = -8.470e-05
  retardation term -9.927e-05, thickness term 1.459e-05
Upper branch crosses eps=-1 at q = 48.22 rad/um
  balance of the two terms gives 48.23 rad/um
q=4 rad/um: 1000 nm film 951.000, 100 nm film 964.469 cm^-1
1 nm film, local model only, q=20 rad/um: eps -0.01844, 972.547 cm^-1
Damped mode, q=60 rad/um: 951.411 -2.500i cm^-1
eps at real limit frequency: -0.9977 +0.1321i
  film q there: |Re| 14.39, |Im| 8.19 rad/um
Neglected effects at q=60 rad/um, rough inputs:
  oxide 1 nm, eps 3.0: cover eps 1.1567, shift -2.91 cm^-1
  oxide finite-element check: q = 59.960 rad/um
  carriers 1e+17 cm^-3, mass 0.35 m_e: plasma 160.1, shift +0.54 cm^-1
  heating 100 K at -0.02 cm^-1/K: shift -2.0 cm^-1
  strain, volume change 0.001, Grueneisen 1.0: shift -0.95 cm^-1
  bulk phonon band at in-plane q only, without leakage into phonons normal to the surface, band drop 140 cm^-1, lattice 0.436 nm: shift -0.0060 cm^-1
success
```
